# Why a closed C-V loop can hide interface traps: a numerical check

```python
"""
Claim under test: a MOS C-V loop can close although the interface is full of
traps.  At equal capacitance the two sweeps differ by
    V_down - V_up = (q/Cox) * sum_j N_j * (f_j,down - f_j,up),
so a level that follows both sweeps, or stays filled in both, is not seen.

Symbols (lengths in cm, potentials in V, charge in C):
  psi   band bending of the n-type semiconductor, positive in accumulation
  depth trap depth below the conduction band edge (eV); N trap density (cm^-2)
  f, g  filled and empty fraction of a level, g = 1 - f
  c     capture coefficient (cm^3/s); e emission rate (1/s)
  Cox, Cs, Cit  oxide, semiconductor and trap capacitance (F/cm^2)
Trap kinetics: dg/dt = e*(1-g) - c*n_s*g, with n_s the surface electron density.
The sweeps integrate this by implicit steps together with the charge balance.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0                 # F/cm
T = 300.0
phit = const.k * T / q                         # thermal voltage, V

# rough typical values for a 4H-SiC / SiO2 capacitor
t_ox, k_ox, k_s = 50e-7, 3.9, 9.7
ND, Nc, Nv, gap = 1e16, 1.7e19, 2.5e19, 3.26
sigma, v_th = 1e-15, 2e7
FAST, DEEP = (0.50, 5e11), (1.50, 1e12)        # (depth eV, density cm^-2)
V_top, V_bottom, ramp = 6.0, -1.5, 0.1         # V, V, V/s
probe_N, resolution, freq = 1e11, 0.010, 1e6   # cm^-2, V, Hz

c = sigma * v_th
eps_s = k_s * eps0
Cox = k_ox * eps0 / t_ox
LD = math.sqrt(eps_s * phit / (q * ND))        # Debye length
K = eps_s * phit / (LD * Cox)
loop_time = 2 * (V_top - V_bottom) / ramp


def emission(depth, temp=T):
    """Emission rate; c*Nc grows as temp squared."""
    return c * Nc * (temp / T)**2 * math.exp(-depth * q / (const.k * temp))


def surface_slope(u):
    """Signed surface field in units of phit/LD, for u = psi/phit."""
    if abs(u) < 1e-5:
        return u * math.sqrt(1 + u / 3)
    return math.copysign(math.sqrt(2 * (math.expm1(u) - u)), u)


def semi_cap(psi):
    u = np.asarray(psi, float) / phit
    u = np.where(np.abs(u) < 1e-6, 1e-6, u)
    root = np.sign(u) * np.sqrt(2 * (np.expm1(u) - u))
    return eps_s / LD * np.expm1(u) / root


def hf_cap(psi):
    cs = semi_cap(psi)
    return Cox * cs / (Cox + cs)


def sweep(volts, levels, g, dt, psi=0.0, fixed=0.0):
    """Follow the gate voltages; dt is the time per point (0 freezes traps).
    fixed = density of permanent negative interface charges."""
    dens = [lv[1] for lv in levels]
    rate = [emission(lv[0]) for lv in levels]
    g = list(g)
    psis, empties = [], []

    def new_g(p):
        cn = c * ND * math.exp(p / phit)
        return [(a + dt * e) / (1 + dt * (e + cn)) for a, e in zip(g, rate)]

    for v in volts:
        def excess(p):
            filled = fixed
            for n_t, a in zip(dens, new_g(p)):
                filled += n_t * (1 - a)
            return p + K * surface_slope(p / phit) + q * filled / Cox - v
        r = excess(psi)
        if abs(r) > 1e-13:                     # slope >= 1 brackets the root
            psi = brentq(excess, psi, psi - 1.01 * r, xtol=1e-14, rtol=1e-14)
        g = new_g(psi)
        psis.append(psi)
        empties.append(g)
    return np.array(volts), np.array(psis), np.array(empties)


def voltage_grid(dv):
    return np.linspace(V_top, V_bottom, int(round((V_top - V_bottom) / dv)) + 1)


def run_loop(levels, dv=0.002, fixed=0.0):
    """Hold in accumulation, sweep down, then sweep up."""
    grid = voltage_grid(dv)
    _, p0, g0 = sweep([V_top], levels, [1.0] * len(levels), 1e6, 0.0, fixed)
    down = sweep(grid, levels, g0[-1], dv / ramp, p0[-1], fixed)
    up = sweep(grid[::-1][1:], levels, down[2][-1], dv / ramp,
               down[1][-1], fixed)
    return down, up


def hysteresis(down, up):
    """V_down - V_up at equal capacitance, as read from the two C-V curves."""
    cd, cu = hf_cap(down[1]), hf_cap(up[1])
    assert np.all(np.diff(cd) < 0) and np.all(np.diff(cu) > 0)
    ok = (cd >= cu[0]) & (cd <= cu[-1])
    return down[0][ok] - np.interp(cd[ok], cu, up[0])


def peak(x):
    return float(np.max(np.abs(x)))


# --- semiconductor charge: direct solution of Poisson's equation ---
for u0 in (-12.0, 4.0):
    x = np.linspace(0, 16, 400)
    if u0 < 0:
        guess = -np.maximum(math.sqrt(-2 * u0) - x, 0)**2 / 2
    else:
        guess = u0 * np.exp(-2 * x)
    sol = solve_bvp(lambda s, y: np.vstack([y[1], np.expm1(y[0])]),
                    lambda a, b: np.array([a[0] - u0, b[0]]),
                    x, np.vstack([guess, np.gradient(guess, x)]),
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    assert abs(-sol.y[1, 0] / surface_slope(u0) - 1) < 1e-4

# --- the two-level interface ---
levels = [FAST, DEEP]
down, up = run_loop(levels)
V, psi, g = down
main_h = peak(hysteresis(down, up))
e_fast, e_deep = emission(FAST[0]), emission(DEEP[0])

# occupation of the fast level against the Fermi function
surface_gap = phit * math.log(Nc / ND) - psi
fermi_empty = 1 / (1 + np.exp((FAST[0] - surface_gap) / phit))
assert peak(g[:, 0] - fermi_empty) < 1e-3

# lag formula for the fast level against the simulated loop
tau = 1 / (e_fast + c * ND * np.exp(psi / phit))
Cit = q * FAST[1] / phit * fermi_empty * (1 - fermi_empty)
lag = peak(2 * ramp * tau * Cit / (Cox + semi_cap(psi) + Cit))
assert abs(main_h / lag - 1) < 0.03
assert main_h < 2 * ramp / e_fast

# deep level: Fermi level passes below it, yet it stays filled
deep_empty = float(np.max(up[2][:, 1]))
assert 0.1 * e_deep * loop_time < deep_empty < 1.001 * e_deep * loop_time
fermi_filled = 1 / (1 + math.exp((surface_gap[-1] - DEEP[0]) / phit))
assert fermi_filled < 1e-6
d_fix, u_fix = run_loop([FAST], fixed=DEEP[1])
assert peak(d_fix[1] - psi) < 1e-8 and peak(u_fix[1] - up[1]) < 1e-8

# flat-band shift, and the smaller shift once the fast level is empty
C_fb = Cox * (eps_s / LD) / (Cox + eps_s / LD)
V_fb = float(np.interp(C_fb, hf_cap(psi)[::-1], V[::-1]))
shift_fast, shift_deep = q * FAST[1] / Cox, q * DEEP[1] / Cox
assert abs(V_fb / (shift_fast + shift_deep) - 1) < 1e-3
V_dep = float(np.interp(-1.0, psi[::-1], V[::-1]))
shift_dep = V_dep - (-1.0 + K * surface_slope(-1.0 / phit))
assert abs(shift_dep / shift_deep - 1) < 1e-3

# high-frequency capacitance from a small voltage step with frozen traps
i = int(np.argmin(np.abs(psi + 0.30)))
_, pp, _ = sweep([V[i] - 1e-3, V[i] + 1e-3], levels, g[i], 0.0, psi[i])
C_step = Cox * (1 - (pp[1] - pp[0]) / 2e-3)
assert abs(C_step / hf_cap(psi[i]) - 1) < 1e-3

# quasi-static minus high-frequency capacitance recovers the fast traps only
C_qs = Cox * (1 - np.gradient(psi, V))
part = (psi > -0.7) & (psi < -0.08)
C_hf = hf_cap(psi)
Cit_seen = (1 / (1 / C_qs[part] - 1 / Cox) - 1 / (1 / C_hf[part] - 1 / Cox))
N_seen = abs(trapezoid(Cit_seen, psi[part])) / q
assert abs(N_seen / FAST[1] - 1) < 0.01
assert abs(np.max(Cit_seen) / (q * FAST[1] / (4 * phit)) - 1) < 0.01

# --- control: a level of intermediate depth must open the loop ---
control = levels + [(0.80, probe_N)]
dc, uc = run_loop(control)
control_h = peak(hysteresis(dc, uc))
diff = np.zeros(len(dc[1]))
for j, lv in enumerate(control):
    diff += q * lv[1] / Cox * (np.interp(dc[1], uc[1], uc[2][:, j]) - dc[2][:, j])
inside = dc[1] >= uc[1][0]
assert abs(control_h / peak(diff[inside]) - 1) < 0.01
assert control_h > 100 * main_h
half = peak(hysteresis(*run_loop(control, dv=0.001)))
assert abs(half / control_h - 1) < 0.01        # time step is fine enough
fb_gap = (np.interp(C_fb, hf_cap(dc[1])[::-1], dc[0][::-1])
          - np.interp(C_fb, hf_cap(uc[1]), uc[0]))
assert abs(fb_gap) < 1e-4                      # closed at flat band

# --- scan of the probe depth and the two hiding limits ---
scan = []
for depth in (0.40, 0.60, 0.70, 0.75, 0.80, 0.90, 1.00, 1.20):
    h = peak(hysteresis(*run_loop(levels + [(depth, probe_N)], dv=0.005)))
    scan.append((depth, h))
probe_shift = q * probe_N / Cox
edge_fast = phit * math.log(c * Nc * resolution / (2 * ramp))
edge_slow = phit * math.log(c * Nc * loop_time * probe_shift / resolution)
edge_h = [peak(hysteresis(*run_loop(levels + [(d, probe_N)], dv=0.005)))
          for d in (edge_fast, edge_slow)]
assert max(edge_h) <= resolution
for depth, h in scan:
    if depth < edge_fast or depth > edge_slow:
        assert h <= resolution
assert max(h for _, h in scan) > 5 * resolution

# --- deep level emptied beforehand (for example by light), then dark ---
dv = 0.002
grid = voltage_grid(dv)
_, p0, g0 = sweep([V_bottom], levels, [1.0, 1.0], 0.0)
up1 = sweep(grid[::-1][1:], levels, g0[-1], dv / ramp, p0[-1])
dn1 = sweep(grid[1:], levels, up1[2][-1], dv / ramp, up1[1][-1])
up2 = sweep(grid[::-1][1:], levels, dn1[2][-1], dv / ramp, dn1[1][-1])
first_h, next_h = peak(hysteresis(dn1, up1)), peak(hysteresis(dn1, up2))
assert abs(first_h / shift_deep - 1) < 2e-3 and next_h < 1e-3

# --- sizes of neglected effects ---
Z = semi_cap(psi) + Cit / (1 + 2j * math.pi * freq * tau)
ac_error = peak(np.real(Cox * Z / (Cox + Z)) / C_hf - 1)
assert ac_error < 0.02
n_max = ND * math.exp(psi[0] / phit)
degeneracy_mV = 1e3 * phit * n_max / (math.sqrt(8) * Nc)
donor_depth = 0.10                             # eV, rough
neutral = 1 / (1 + 0.5 * math.exp(
    (phit * math.log(Nc / ND) - donor_depth) / phit))
F_acc = phit / LD * surface_slope(psi[0] / phit)          # V/cm
F_dep = abs(phit / LD * surface_slope(psi[-1] / phit))
qF = q * F_acc * 100
m_c = 0.33 * const.m_e                         # rough mass along the c axis
E0 = 2.338 * (const.hbar**2 / (2 * m_c))**(1 / 3) * qF**(2 / 3)
quantum_nm = 1e9 * 2 * E0 / (3 * qF) * k_ox / k_s
n_i = math.sqrt(Nc * Nv) * math.exp(-gap / (2 * phit))
width = math.sqrt(2 * eps_s * abs(psi[-1]) / (q * ND))
holes = n_i / 1e-9 * width * loop_time         # 1 ns lifetime, pessimistic
lowering = math.sqrt(q * F_dep / (math.pi * eps_s))
deep_field = emission(DEEP[0] - lowering) * loop_time
E_ox = (V_top - psi[0]) / t_ox                 # V/cm
barrier, m_ox = 2.7 * q, 0.42 * const.m_e      # rough
B = 4 * math.sqrt(2 * m_ox) * barrier**1.5 / (3 * q * const.hbar)
A = q**3 * const.m_e / (8 * math.pi * const.h * barrier * m_ox)
E_si = E_ox * 100
log_J = math.log10(A * E_si**2 / 1e4) - B / E_si / math.log(10)
hot_fast, hot_deep = emission(FAST[0], 450), emission(DEEP[0], 450)

print(f"temperature {T:.0f} K, kT/q {1e3*phit:.2f} mV")
print(f"oxide {t_ox*1e7:.0f} nm, permittivities {k_ox} (oxide), {k_s} (SiC)")
print(f"donors {ND:.1e} cm^-3, Nc {Nc:.1e} cm^-3")
print(f"capture section {sigma:.0e} cm2, thermal speed {v_th:.0e} cm/s")
print(f"fast level: {FAST[0]:.2f} eV, {FAST[1]:.1e} cm^-2")
print(f"deep level: {DEEP[0]:.2f} eV, {DEEP[1]:.1e} cm^-2")
print(f"sweep {V_top} V to {V_bottom} V and back, {ramp} V/s")
print(f"loop time {loop_time:.0f} s")
print(f"Cox {Cox*1e9:.2f} nF/cm2, flat-band C {C_fb*1e9:.2f} nF/cm2")
print(f"Debye length {LD*1e7:.1f} nm")
print(f"band bending at sweep ends {psi[0]:.3f} V, {psi[-1]:.3f} V")
print(f"fast level emission time {1e3/e_fast:.3f} ms")
print(f"deep level emission time {1/e_deep:.2e} s")
print(f"loop hysteresis, simulated {1e3*main_h:.4f} mV")
print(f"loop hysteresis, lag formula {1e3*lag:.4f} mV")
print(f"upper bound 2R/e {1e3*2*ramp/e_fast:.4f} mV")
print(f"flat-band voltage {V_fb:.3f} V (trap-free: 0 V)")
print(f"shift qN/Cox: fast {shift_fast:.3f} V, deep {shift_deep:.3f} V")
print(f"shift at psi = -1 V, simulated {shift_dep:.3f} V")
print(f"deep level: largest emptied fraction {deep_empty:.1e}")
print(f"deep level: Fermi filling at {V_bottom} V {fermi_filled:.1e}")
print(f"fast density from quasi-static minus HF {N_seen:.3e} cm^-2")
print(f"emptied deep level: first loop {first_h:.3f} V")
print(f"emptied deep level: next loop {1e3*next_h:.4f} mV")
print(f"probe level {probe_N:.0e} cm^-2, full shift {1e3*probe_shift:.1f} mV")
for depth, h in scan:
    print(f"  probe at {depth:.2f} eV: hysteresis {1e3*h:.3f} mV")
print(f"probe at 0.80 eV, gap at flat band {1e3*abs(fb_gap):.5f} mV")
print(f"resolution {1e3*resolution:.0f} mV: hidden if shallower than "
      f"{edge_fast:.3f} eV")
print(f"  or deeper than {edge_slow:.3f} eV")
print(f"hysteresis at these limits {1e3*edge_h[0]:.2f}, {1e3*edge_h[1]:.2f} mV")
print("Neglected effects:")
print(f"  fast-trap response at {freq/1e6:.0f} MHz: {100*ac_error:.2f} % of C")
print(f"  degeneracy: n_s/Nc {n_max/Nc:.2f}, psi error {degeneracy_mV:.1f} mV")
print(f"  neutral donors ({donor_depth:.2f} eV level) {100*neutral:.1f} %")
print(f"  quantum layer depth, as oxide {quantum_nm:.2f} nm")
print(f"  holes generated per loop {holes:.1e} cm^-2")
print(f"  largest SiC depletion field {F_dep/1e6:.3f} MV/cm")
print(f"  field lowering of deep level at most {lowering:.3f} eV")
print(f"  emptied fraction per loop with it {deep_field:.1e}")
print(f"  oxide field {E_ox/1e6:.2f} MV/cm, log10 of tunnel A/cm2 {log_J:.0f}")
print(f"  tenfold capture section moves limits {phit*math.log(10):.3f} eV")
print(f"  450 K emission times: fast {1e6/hot_fast:.2f} us, "
      f"deep {1/hot_deep/3600:.1f} h")
print(f"  450 K deep emptied fraction per loop, at most "
      f"{hot_deep*loop_time:.1e}")
print("no test failed")
```

Running it gives:

```
temperature 300 K, kT/q 25.85 mV
oxide 50 nm, permittivities 3.9 (oxide), 9.7 (SiC)
donors 1.0e+16 cm^-3, Nc 1.7e+19 cm^-3
capture section 1e-15 cm2, thermal speed 2e+07 cm/s
fast level: 0.50 eV, 5.0e+11 cm^-2
deep level: 1.50 eV, 1.0e+12 cm^-2
sweep 6.0 V to -1.5 V and back, 0.1 V/s
loop time 150 s
Cox 69.06 nF/cm2, flat-band C 53.15 nF/cm2
Debye length 37.2 nm
band bending at sweep ends 0.154 V, -2.601 V
fast level emission time 0.738 ms
deep level emission time 4.65e+13 s
loop hysteresis, simulated 0.0970 mV
loop hysteresis, lag formula 0.0972 mV
upper bound 2R/e 0.1476 mV
flat-band voltage 3.480 V (trap-free: 0 V)
shift qN/Cox: fast 1.160 V, deep 2.320 V
shift at psi = -1 V, simulated 2.320 V
deep level: largest emptied fraction 1.2e-12
deep level: Fermi filling at -1.5 V 1.9e-22
fast density from quasi-static minus HF 4.999e+11 cm^-2
emptied deep level: first loop 2.320 V
emptied deep level: next loop 0.0970 mV
probe level 1e+11 cm^-2, full shift 232.0 mV
  probe at 0.40 eV: hysteresis 0.096 mV
  probe at 0.60 eV: hysteresis 2.502 mV
  probe at 0.70 eV: hysteresis 102.716 mV
  probe at 0.75 eV: hysteresis 197.539 mV
  probe at 0.80 eV: hysteresis 113.181 mV
  probe at 0.90 eV: hysteresis 3.404 mV
  probe at 1.00 eV: hysteresis 0.097 mV
  probe at 1.20 eV: hysteresis 0.097 mV
probe at 0.80 eV, gap at flat band 0.00000 mV
resolution 10 mV: hidden if shallower than 0.609 eV
  or deeper than 0.897 eV
hysteresis at these limits 3.63, 3.78 mV
Neglected effects:
  fast-trap response at 1 MHz: 0.14 % of C
  degeneracy: n_s/Nc 0.22, psi error 2.1 mV
  neutral donors (0.10 eV level) 5.3 %
  quantum layer depth, as oxide 1.14 nm
  holes generated per loop 6.8e-02 cm^-2
  largest SiC depletion field 0.098 MV/cm
  field lowering of deep level at most 0.076 eV
  emptied fraction per loop with it 6.2e-11
  oxide field 1.17 MV/cm, log10 of tunnel A/cm2 -67
  tenfold capture section moves limits 0.060 eV
  450 K emission times: fast 0.52 us, deep 22.9 h
  450 K deep emptied fraction per loop, at most 1.8e-03
no test failed
```
